# A conservative front-fixed solver for solute depletion beneath a selective oxide: verification in Python

```python
"""Solute depletion beneath a selectively oxidized, receding alloy surface.

Result under test: for recession s = a*sqrt(t), constant diffusivity D and a
thick sheet, the solute fraction at the interface is constant,
    Ns = (N0-F)/(1-F), F = sqrt(pi)*b*exp(b^2)*erfc(b), b = a/(2*sqrt(D)).
A conservative front-fixed finite-volume solver must reproduce it and keep
(solute in alloy) + (solute oxidized) constant.
N: solute fraction; N0: initial fraction; L: half thickness (um);
tau = sqrt(time in h); s: recession (um); D: um^2/h; a: um/h^0.5.
Solute per area is expressed as an equivalent alloy thickness in um.
"""
import numpy as np
import sympy as sp
from scipy.constants import R
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erfc, erfcx


def supply_function(b):
    return np.sqrt(np.pi) * b * erfcx(b)


def interface_fraction(N0, a, D):
    F = supply_function(a / (2 * np.sqrt(D)))
    return (N0 - F) / (1 - F)


def solve_depletion(L, N0, recession, diffusivity, tau_end, cells, steps,
                    stretch=5.0, conservative=True):
    """March the cell averages; recession is s(tau), diffusivity is D(N)."""
    edge = np.expm1(stretch * np.linspace(0, 1, cells + 1)) / np.expm1(stretch)
    du = np.diff(edge)
    centre = 0.5 * (edge[1:] + edge[:-1])
    dc = np.diff(centre)
    right_weight = (edge[1:-1] - centre[:-1]) / dc
    left_weight = 1 - right_weight
    dtau = tau_end / steps
    N = np.full(cells, float(N0))
    N_old = N.copy()
    s, s_old = recession(0.0), recession(0.0)
    h = (L - s) * du
    h_old = h.copy()
    surface, middle, balance = [], [], []
    for k in range(1, steps + 1):
        tau = k * dtau
        s_new = recession(tau)
        length = L - s_new
        h_new = length * du
        # weights of the time derivative: backward Euler first, then BDF2
        c0, c1, c2 = (1.0, -1.0, 0.0) if k == 1 else (1.5, -2.0, 0.5)
        rate = (c0 * s_new + c1 * s + c2 * s_old) / dtau
        guess = N if k == 1 else 2 * N - N_old
        guess_edge = left_weight * guess[:-1] + right_weight * guess[1:]
        g = 2 * tau * diffusivity(guess_edge) / (length * dc)
        half = 0.5 * h_new[0]
        diag = c0 * h_new / dtau
        if conservative:
            rhs = -(c1 * h * N + c2 * h_old * N_old) / dtau
            speed = rate * (1 - edge[1:-1])
            from_left = g - speed * left_weight
            from_right = -g - speed * right_weight
            diag[:-1] += from_left
            diag[1:] -= from_right
            upper, lower = from_right, -from_left
            rhs[0] -= rate
        else:
            rhs = -h_new * (c1 * N + c2 * N_old) / dtau
            speed = rate * (1 - centre)
            diag[:-1] += g - speed[:-1] * left_weight
            diag[1:] += g + speed[1:] * right_weight
            upper = -g - speed[:-1] * right_weight
            lower = -g + speed[1:] * left_weight
            diag[-1] -= speed[-1]
            K = 2 * tau * diffusivity(guess[0]) / half
            diag[0] += (speed[0] - rate) * K / (K - rate)
            rhs[0] += rate * (speed[0] - K) / (K - rate)
        band = np.zeros((3, cells))
        band[0, 1:], band[1], band[2, :-1] = upper, diag, lower
        N_new = solve_banded((1, 1), band, rhs)
        N_old, N = N, N_new
        h_old, h = h, h_new
        s_old, s = s, s_new
        K = 2 * tau * diffusivity(N[0]) / half
        surface.append((K * N[0] - rate) / (K - rate))
        middle.append(N[-1])
        balance.append(np.sum(h * N) + s - L * N0)
    return dict(N=N, depth=centre * length, h=h, s=s, dtau=dtau,
                surface=np.array(surface), middle=np.array(middle),
                error=np.max(np.abs(balance)) / s)


def at_time(run, hours, key="surface"):
    return run[key][int(round(np.sqrt(hours) / run["dtau"])) - 1]


# Rough model inputs in the regime of a chromia-forming Ni-Cr alloy
T = 1273.0            # K
kp = 3e-12            # g^2 cm^-4 s^-1, oxygen uptake squared per time
D_cgs = 8e-12         # cm^2/s
V = 7.0               # cm^3/mol
N0 = 0.30
M_O, M_Cr = 15.999, 51.996   # g/mol


def amplitude(kp_value, volume):
    """Recession amplitude in um/h^0.5; two Cr are used per three O."""
    return volume * (2 / 3) / M_O * np.sqrt(kp_value) * 1e4 * 60


D = D_cgs * 1e8 * 3600
a = amplitude(kp, V)
b = a / (2 * np.sqrt(D))
Ns = interface_fraction(N0, a, D)
constant_D = lambda N: D + 0 * N
parabolic = lambda tau: a * tau
L_thick, L_foil, t_end = 250.0, 25.0, 100.0
tau_end = np.sqrt(t_end)


def analytic(depth, hours):
    x = depth + a * np.sqrt(hours)
    return N0 - (N0 - Ns) * erfc(x / (2 * np.sqrt(D * hours))) / erfc(b)


# The similarity profile: diffusion equation and integral solute balance
x_, t_, D_ = sp.symbols("x t D", positive=True)
shape = sp.erfc(x_ / (2 * sp.sqrt(D_ * t_)))
assert sp.simplify(sp.diff(shape, t_) - D_ * sp.diff(shape, x_, 2)) == 0
deficit = quad(lambda y: N0 - analytic(y, t_end), 0, L_thick,
               epsabs=1e-11, epsrel=1e-11, limit=200)[0]
s_end = a * tau_end
assert abs(deficit / (s_end * (1 - N0)) - 1) < 1e-8

# Thick sheet: cells and steps doubled together. The grid error dominates at
# 100 h, so the observed order is that of the grid, not of the time stepping.
runs = [solve_depletion(L_thick, N0, parabolic, constant_D, tau_end, n, 2 * n)
        for n in (100, 200, 400)]
errors = [abs(r["surface"][-1] - Ns) for r in runs]
orders = [np.log2(errors[i] / errors[i + 1]) for i in range(2)]
assert all(1.6 < p < 2.5 for p in orders), (errors, orders)
main = runs[1]
hours_list = (1, 4, 25, 100)
assert all(abs(at_time(main, t) - Ns) < 1e-3 for t in hours_list)
profile_error = np.max(np.abs(main["N"] - analytic(main["depth"], t_end)))
assert profile_error < 5e-4
assert main["error"] < 1e-9

# Interface flux extrapolated from cell values. The solver imposes this flux,
# so the ratio tests consistency only, not Ns or the profile.
poly = np.polyfit(main["depth"][:3], main["N"][:3], 2)
flux_ratio = 2 * tau_end * D * poly[1] / (a * (1 - poly[2]))
assert abs(flux_ratio - 1) < 1e-2

# At the supply threshold the interface fraction must vanish
N_min = supply_function(b)
threshold = solve_depletion(L_thick, N_min, parabolic, constant_D,
                            tau_end, 200, 400)
assert abs(threshold["surface"][-1]) < 1e-3

# Linear recession to the same final depth: no constant composition
linear = solve_depletion(L_thick, N0, lambda q: s_end * (q / tau_end)**2,
                         constant_D, tau_end, 200, 400)
assert at_time(linear, 1) - at_time(linear, 100) > 0.05
assert linear["error"] < 1e-9

# Composition-dependent diffusivity, halved when the solute is exhausted
variable_D = lambda N: D * 2.0**(N / N0 - 1)
varied = solve_depletion(L_thick, N0, parabolic, variable_D, tau_end, 200, 400)


def far_fraction(trial):
    """Similarity equation in eta = x/(2 sqrt t), shot from the interface."""
    def slope(eta, y):
        d = variable_D(y[0])
        return [y[1] / d, -2 * eta * y[1] / d]
    out = solve_ivp(slope, (a / 2, 8 * np.sqrt(D)), [trial, a * (1 - trial)],
                    method="LSODA", rtol=1e-9, atol=1e-12)
    return out.y[0, -1]


Ns_varied = brentq(lambda q: far_fraction(q) - N0, 0.05, 0.28)
assert abs(at_time(varied, 25) - Ns_varied) < 1e-3
assert abs(at_time(varied, 100) - Ns_varied) < 1e-3

# Thin foil, its convergence, and a non-conservative discretization
foil = solve_depletion(L_foil, N0, parabolic, constant_D, 20, 200, 800, 3.0)
fine = solve_depletion(L_foil, N0, parabolic, constant_D, 20, 400, 1600, 3.0)
loose = solve_depletion(L_foil, N0, parabolic, constant_D, 20, 200, 800, 3.0,
                        conservative=False)
foil_shift = fine["surface"][-1] - foil["surface"][-1]
assert abs(foil_shift) < 1e-3
assert abs(loose["surface"][-1] - foil["surface"][-1]) < 2e-3
assert foil["error"] < 1e-9 and loose["error"] > 100 * foil["error"]
assert foil["surface"][-1] < Ns - 0.05
foil_hours = (np.arange(1, 801) * foil["dtau"])**2
left = (foil_hours > 4) & (foil["surface"] < Ns - 0.002)
t_leave = foil_hours[np.argmax(left)]
assert left.any() and t_leave > 4

# Sizes of neglected effects (rough inputs)
Ns_fast = interface_fraction(N0, amplitude(3 * kp, V), D)
gb_gain = 3 * 0.5e-3 / 50.0 * 1e4   # upper estimate: 3*width/grain size*(D_gb/D)
# The 3 counts all walls of cubic grains; those across the flux add almost
# nothing, and a factor of 2 (D up 20%) gives Ns = 0.193.
Ns_gb = interface_fraction(N0, a, D * (1 + gb_gain))
Ns_volume = interface_fraction(N0, amplitude(kp, 1.05 * V), D)
inverse_T = 1 / T - 1 / (T + 10)
Ns_hot = interface_fraction(
    N0, amplitude(kp * np.exp(250e3 / R * inverse_T), V),
    D * np.exp(270e3 / R * inverse_T))
gain = np.sqrt(kp * t_end * 3600)
oxide = gain * (2 * M_Cr + 3 * M_O) / (3 * M_O)
evaporated = 1e-10 * t_end * 3600 / oxide

print(f"Temperature {T:.0f} K; initial Cr fraction {N0:.2f}")
print(f"Oxygen-uptake constant {kp:.1e} g^2 cm^-4 s^-1")
print(f"Diffusivity {D_cgs:.1e} cm^2/s = {D:.3f} um^2/h")
print(f"Molar volume {V:.1f} cm^3/mol")
print(f"Recession amplitude a = {a:.4f} um/h^0.5; beta = {b:.5f}")
print(f"Supply function F = minimum initial fraction = {N_min:.5f}")
print(f"Analytic interface fraction Ns = {Ns:.5f}")
print(f"Half thickness: sheet {L_thick:.0f} um, foil {L_foil:.0f} um")
print(f"At 100 h: oxygen gain {gain*1e3:.3f} mg/cm^2")
print(f"At 100 h: recession {s_end:.3f} um")
print(f"At 100 h: sqrt(Dt) {np.sqrt(D*t_end):.2f} um")
print(f"At 100 h: depletion integral {deficit:.4f} um")
print(f"Main grid: 200 cells, 400 steps, dtau {main['dtau']:.3f} h^0.5")
print(f"First cell width at 100 h {main['h'][0]:.4f} um")
print(f"Sheet Ns at 0.01 h (time-step and grid errors) {at_time(main, 0.01):.5f}")
for t in hours_list:
    print(f"Sheet Ns at {t} h: {at_time(main, t):.6f}, "
          f"error {at_time(main, t)-Ns:.1e}")
for n, e in zip((100, 200, 400), errors):
    print(f"Error of Ns at 100 h with {n} cells: {e:.2e}")
print(f"Observed orders {orders[0]:.2f}, {orders[1]:.2f}")
for y in (5, 10, 20, 40):
    value = np.interp(y, main["depth"], main["N"])
    print(f"N at depth {y} um, 100 h: solver {value:.4f}, "
          f"analytic {analytic(y, t_end):.4f}")
print(f"Largest profile error at 100 h {profile_error:.1e}")
print(f"Sheet balance error / solute oxidized {main['error']:.1e}")
print(f"Extrapolated flux / required flux {flux_ratio:.5f}")
print(f"Ns at supply threshold, 100 h {threshold['surface'][-1]:.1e}")
print("Linear recession, Ns at 1, 25, 100 h: "
      + ", ".join(f"{at_time(linear, t):.4f}" for t in (1, 25, 100)))
print(f"D(N), Ns at 25 and 100 h: {at_time(varied, 25):.5f}, "
      f"{at_time(varied, 100):.5f}; shooting {Ns_varied:.5f}")
for t in (25, 100, 225, 400):
    s_t = a * np.sqrt(t)
    mean = (L_foil * N0 - s_t) / (L_foil - s_t)
    print(f"Foil at {t} h: Ns {at_time(foil, t):.4f}, mean {mean:.4f}, "
          f"mid-plane {at_time(foil, t, 'middle'):.4f}")
print(f"Foil Ns is 0.002 below constant value at {t_leave:.1f} h")
print(f"sqrt(Dt)/L at that time {np.sqrt(D*t_leave)/L_foil:.3f}")
print(f"Foil Ns shift at 400 h, grid and steps doubled {foil_shift:.1e}")
print(f"Foil balance error: conservative {foil['error']:.1e}, "
      f"non-conservative {loose['error']:.1e}")
print(f"Foil Ns at 400 h, non-conservative {loose['surface'][-1]:.5f}")
print(f"Ns with growth constant tripled {Ns_fast:.4f}")
print(f"Ns with grain boundaries, upper estimate (D up {100*gb_gain:.0f}%) {Ns_gb:.4f}")
print(f"Ns with molar volume up 5% {Ns_volume:.4f}")
print(f"Ns with temperature up 10 K {Ns_hot:.4f}")
print(f"Chromia evaporated at 1e-10 g/cm^2/s: {100*evaporated:.2f}% of scale")
print("verified")
```

Running it gives:

```
Temperature 1273 K; initial Cr fraction 0.30
Oxygen-uptake constant 3.0e-12 g^2 cm^-4 s^-1
Diffusivity 8.0e-12 cm^2/s = 2.880 um^2/h
Molar volume 7.0 cm^3/mol
Recession amplitude a = 0.3031 um/h^0.5; beta = 0.08931
Supply function F = minimum initial fraction = 0.14353
Analytic interface fraction Ns = 0.18269
Half thickness: sheet 250 um, foil 25 um
At 100 h: oxygen gain 1.039 mg/cm^2
At 100 h: recession 3.031 um
At 100 h: sqrt(Dt) 16.97 um
At 100 h: depletion integral 2.1219 um
Main grid: 200 cells, 400 steps, dtau 0.025 h^0.5
First cell width at 100 h 0.0424 um
Sheet Ns at 0.01 h (time-step and grid errors) 0.18294
Sheet Ns at 1 h: 0.182681, error -1.3e-05
Sheet Ns at 4 h: 0.182685, error -9.2e-06
Sheet Ns at 25 h: 0.182687, error -6.9e-06
Sheet Ns at 100 h: 0.182688, error -6.2e-06
Error of Ns at 100 h with 100 cells: 2.48e-05
Error of Ns at 100 h with 200 cells: 6.19e-06
Error of Ns at 100 h with 400 cells: 1.55e-06
Observed orders 2.00, 2.00
N at depth 5 um, 100 h: solver 0.2038, analytic 0.2038
N at depth 10 um, 100 h: solver 0.2234, analytic 0.2234
N at depth 20 um, 100 h: solver 0.2560, analytic 0.2560
N at depth 40 um, 100 h: solver 0.2905, analytic 0.2905
Largest profile error at 100 h 6.2e-06
Sheet balance error / solute oxidized 2.3e-14
Extrapolated flux / required flux 1.00000
Ns at supply threshold, 100 h -7.6e-06
Linear recession, Ns at 1, 25, 100 h: 0.2858, 0.2266, 0.1474
D(N), Ns at 25 and 100 h: 0.17061, 0.17061; shooting 0.17062
Foil at 25 h: Ns 0.1827, mean 0.2548, mid-plane 0.2903
Foil at 100 h: Ns 0.1692, mean 0.2034, mid-plane 0.2214
Foil at 225 h: Ns 0.1231, mean 0.1444, mid-plane 0.1551
Foil at 400 h: Ns 0.0602, mean 0.0759, mid-plane 0.0838
Foil Ns is 0.002 below constant value at 55.5 h
sqrt(Dt)/L at that time 0.506
Foil Ns shift at 400 h, grid and steps doubled 5.3e-07
Foil balance error: conservative 3.9e-14, non-conservative 3.0e-06
Foil Ns at 400 h, non-conservative 0.06023
Ns with growth constant tripled 0.0883
Ns with grain boundaries, upper estimate (D up 30%) 0.1978
Ns with molar volume up 5% 0.1765
Ns with temperature up 10 K 0.1836
Chromia evaporated at 1e-10 g/cm^2/s: 1.09% of scale
verified
```
